# When Frozen Dipoles in a High-Permittivity Gate Insulator Broaden Channel Tails

Take dipoles of 9.6 D, frozen at random in a gate insulator at a density of $5\times10^{20}$ cm$^{-3}$, and an electron 1 nm above them in a channel of relative permittivity 10. If the insulator has a relative permittivity of 4, the electron's energy varies from place to place by 29.8 meV (root mean square). If the permittivity is 40 and the dipoles are unchanged, the spread is 8.3 meV. Now let the part of the insulator's permittivity above 4 come from slow polarization that froze at 300 K. Raising the permittivity from 6 to 40 then increases the spread, from 18 to 44 meV.

The two trends differ because different things are held fixed. In the first comparison the frozen moments are fixed and the host screens them. In the second the frozen moments grow with the permittivity. One electrostatic model gives both results, and also shows what such a spread does to the tail of localized states below a band edge.

## The variance at a chosen separation

Let the insulator, of permittivity $\epsilon_i$, fill $z<0$, and the channel, of permittivity $\epsilon_s$, fill $z>0$. Dipoles of moment $p$ and number density $n$ occupy the insulator up to the interface. Their positions are independent and their directions isotropic. The electron is at height $s$, the chosen separation. The permittivity $\epsilon_i$ contains the polarization that still responds to the frozen dipoles, and $p$ is the source moment placed in that continuum.

First consider a unit charge at depth $\zeta$ in the insulator. At lateral wavevector $q$ its direct potential is $e^{-q|z+\zeta|}/(2\epsilon_0\epsilon_i q)$. Relative to this wave at the interface, let the reflected and transmitted amplitudes be $r$ and $T$. Continuity of potential and of normal displacement gives

$$1+r=T,\qquad \epsilon_i(1-r)=\epsilon_sT .$$

Substituting $r=T-1$ into the second condition gives $T=2\epsilon_i/(\epsilon_i+\epsilon_s)$. The potential at the electron is therefore

$$g_q=\frac{e^{-q(s+\zeta)}}{\epsilon_0q(\epsilon_i+\epsilon_s)} .$$

Since $e^{-qZ}/(2q)$ is the lateral Fourier transform of $1/(4\pi R)$ at vertical distance $Z$, the potential in real space is

$$g(R)=\frac{2}{4\pi\epsilon_0(\epsilon_i+\epsilon_s)R}.$$

A dipole changes the electron's energy by $u=-e\,\mathbf p\cdot\nabla' g$, where $\nabla'$ acts on the dipole's position. Isotropy makes the mean of $u$ zero and gives $\langle p_\alpha p_\beta\rangle=p^2\delta_{\alpha\beta}/3$. Independence removes the cross terms between dipoles, so the variances add:

$$\sigma^2=\frac{np^2e^2}{3}\int|\nabla' g|^2dV
=\frac{np^2e^2}{3}\,\frac{4}{16\pi^2\epsilon_0^2(\epsilon_i+\epsilon_s)^2}\int\frac{dV}{R^4}.$$

With $Z=s+\zeta$ and lateral distance $\rho$, the integral is

$$\int_s^\infty dZ\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+Z^2)^2}
=\int_s^\infty\frac{\pi}{Z^2}dZ=\frac{\pi}{s}.$$

Hence

$$\boxed{\sigma^2=\frac{np^2e^2}{12\pi\epsilon_0^2(\epsilon_i+\epsilon_s)^2s}}$$

for a thick insulator and an empty, thick channel.

In the example $\epsilon_i=20$, $\epsilon_s=10$, $n=0.5$ nm$^{-3}$ and $p=eb$ with $b=0.2$ nm. Writing $K=e^2/\epsilon_0=18.095$ eV nm,

$$\sigma^2=\frac{0.5\times0.2^2\times18.095^2}{12\pi\times30^2\times1}\ \text{eV}^2
=193\ \text{meV}^2,$$

so $\sigma=13.9$ meV. At fixed $n$ and $p$, $\sigma$ varies as $1/(\epsilon_i+\epsilon_s)$, which is the first trend. It also varies as $s^{-1/2}$: moving the electron from 1 to 4 nm halves it to 6.9 meV. The decay is slow because a more distant electron feels each dipole less but samples more of them.

The distribution is close to Gaussian if many dipoles contribute. For independently placed dipoles the fourth cumulant is $n\int\langle u^4\rangle dV$. Write $|u|=c|\cos\theta|/R^2$, with $\langle\cos^4\theta\rangle=1/5$. Since

$$\int\frac{dV}{R^8}=\int_s^\infty\frac{\pi}{3Z^6}dZ=\frac{\pi}{15s^5},$$

division by $\sigma^4=(nc^2\pi/3s)^2$ gives the excess kurtosis

$$\frac{n\pi/(75s^5)}{n^2\pi^2/(9s^2)}=\frac{3}{25\pi ns^3}=0.076 .$$

Halving $s$ multiplies this by eight, so the Gaussian description fails first close to the interface.

## Why localized states feel it

A state responds to the potential averaged over its own area. To find that average, resolve the variance by wavevector. In the insulator $|\partial_\zeta g_q|^2+q^2|g_q|^2=2q^2g_q^2$, so the spectrum is

$$S(q)=\frac{np^2e^2}{3}\int_0^\infty2q^2g_q^2\,d\zeta
=\frac{np^2e^2}{3\epsilon_0^2(\epsilon_i+\epsilon_s)^2}\frac{e^{-2qs}}{q}.$$

Integrating $S$ with weight $q\,dq/2\pi$ recovers $\sigma^2$. Including the Bessel function $J_0(q\rho)$ gives the correlation between two points a lateral distance $\rho$ apart. From $\int_0^\infty e^{-2qs}J_0(q\rho)dq=(4s^2+\rho^2)^{-1/2}$,

$$C(\rho)=\frac{\sigma^2}{\sqrt{1+\rho^2/4s^2}} .$$

It falls to half at $\rho=2\sqrt3\,s=3.5$ nm.

Let a localized state have lateral density $e^{-\rho^2/a^2}/(\pi a^2)$. Its Fourier transform is $e^{-q^2a^2/4}$, and the variance contains the square. The variance is therefore multiplied by

$$F=2s\int_0^\infty e^{-2qs-q^2a^2/2}dq .$$

Completing the square, $q^2a^2/2+2qs=(a^2/2)(q+2s/a^2)^2-2s^2/a^2$. With $v=(a/\sqrt2)(q+2s/a^2)$,

$$F=\frac{2\sqrt2\,s}{a}e^{2s^2/a^2}\int_{\sqrt2s/a}^\infty e^{-v^2}dv
=\frac{2s}{a}\sqrt{\frac{\pi}{2}}\,e^{2s^2/a^2}\operatorname{erfc}\!\left(\frac{\sqrt2s}{a}\right).$$

For $a\ll s$, $F\to1$. For $a\gg s$, $F\to\sqrt{2\pi}\,s/a$, so extended states average most of the disorder away. The example has $a=1.5$ nm and $F=0.74$.

This uses the first-order energy shift. The state can also move sideways in the residual force. Near $\rho=0$, $C\simeq\sigma^2(1-\rho^2/8s^2)$, so the mean square lateral force is $-\nabla^2C(0)=\sigma^2/2s^2$, or 9.8 meV/nm rms. If the state is the ground state of a harmonic well, its level spacing is $\hbar\omega=\hbar^2/(ma^2)=113$ meV for $m=0.3m_e$, and the spring constant is $\hbar\omega/a^2$. Completing the square in the well plus a uniform force $f$ lowers the energy by $f^2a^2/(2\hbar\omega)\simeq1.0$ meV for the rms force. This is an overestimate, because the force varies across a state this wide and partly averages out. Even so, it is small beside $\sigma$.

## The gate, the film and the carriers

Now let the insulator have thickness $t=10$ nm above a metal gate, and the channel film thickness $w=10$ nm with vacuum above. By reciprocity, the potential at the electron due to a charge in the insulator equals the potential at that charge's position due to a charge at the electron. It suffices to solve for a source sheet at height $s$.

Let $V_0$ be the interface value of the resulting energy per unit number density. In the insulator the solution that vanishes at the gate is $V_0\sinh[q(z+t)]/\sinh(qt)$. Define $Y_i=\epsilon_i\coth(qt)$. Matching at the interface gives, for $0<z<s$,

$$V=V_0\left[\cosh qz+\frac{Y_i}{\epsilon_s}\sinh qz\right].$$

The ratio $\epsilon_sV'/(qV)$ just below the sheet, and the corresponding outward ratio above it, are

$$Y_d=\epsilon_s\frac{Y_i+\epsilon_s\tanh qs}{\epsilon_s+Y_i\tanh qs},\qquad
Y_u=\epsilon_s\frac{1+\epsilon_s\tanh q(w-s)}{\epsilon_s+\tanh q(w-s)} .$$

The second follows from the first by replacing the insulator with vacuum, for which the ratio is 1. Gauss's law at the sheet then gives

$$G=\frac{K}{q(Y_d+Y_u)},\qquad V_0=\frac{G}{\cosh qs+(Y_i/\epsilon_s)\sinh qs}.$$

Mobile carriers in the sheet respond with density $-\Pi V$, where $\Pi=dN/d\mu$. Thus $V=G(1-\Pi V)$, and every potential is divided by $1+\Pi G$. The dipoles contribute the integral of the squared gradient over the insulator:

$$\frac{q^2V_0^2}{\sinh^2qt}\int_0^t\cosh(2qx)\,dx=qV_0^2\coth qt .$$

Including the state average,

$$\sigma_a^2=\frac{nb^2}{6\pi}\int_0^\infty
\frac{q^2V_0^2\coth(qt)\,e^{-q^2a^2/2}}{(1+\Pi G)^2}\,dq .$$

Numerical quadrature without carriers gives 13.6 meV for a point electron and 11.6 meV for the state. The boundaries therefore change the simple point value by about 2%; the size of the state matters more.

For a parabolic two-dimensional band with density of states $D=m/(\pi\hbar^2)$, $N=DkT\ln(1+e^{\mu/kT})$. Differentiating and eliminating $\mu$ gives

$$\Pi=\frac{D}{1+e^{-\mu/kT}}=D\left(1-e^{-N/DkT}\right).$$

At 300 K and $N=10^{12}$ cm$^{-2}$, $\Pi=0.333$ eV$^{-1}$ nm$^{-2}$, and $\sigma_a$ drops to 6.2 meV. This is linear screening by mobile electrons that all lie in a thin sheet 1 nm from the insulator, with the long-wavelength response $\Pi$ used at every $q$. The true response is weaker at short wavelengths, so this estimate somewhat overstates the screening. The position of the sheet matters more. In a 10 nm film at this density, a Hartree calculation puts the mean height of the electrons near 4 nm, and the spread for a state at 1 nm is then about 9 meV. Trapped electrons need not respond in this way. The values 11.6 and 6.2 meV therefore describe an empty channel and the strong screening of a sheet held close to the interface.

## What the spread does to the tail

Suppose that without dipoles the density of states is $g_0e^{E/E_0}$ for $E<0$ and $g_0$ for $E>0$. Let the dipoles shift it locally by a Gaussian energy of standard deviation $\sigma_a$. The band part averages to $B=\Phi(E/\sigma_a)$, in units of $g_0$, where $\Phi$ is the cumulative normal distribution. In the tail integral the exponent is

$$\frac{x}{E_0}-\frac{(x-E)^2}{2\sigma_a^2}
=-\frac{(x-E-\sigma_a^2/E_0)^2}{2\sigma_a^2}+\frac{E}{E_0}+\frac{\sigma_a^2}{2E_0^2}.$$

Integrating over $x<0$ gives the tail part

$$A=e^{E/E_0+\sigma_a^2/2E_0^2}\,
\Phi\!\left(-\frac{E}{\sigma_a}-\frac{\sigma_a}{E_0}\right),\qquad g=g_0(A+B).$$

In $dg/dE$, the derivative of $B$ is $e^{-E^2/2\sigma_a^2}/(\sqrt{2\pi}\sigma_a)$. Differentiating $\Phi$ inside $A$ gives the same expression with a minus sign, because the square in its exponent cancels the prefactor. What remains is $dg/dE=g_0A/E_0$, and the local slope energy is

$$\frac{g}{dg/dE}=E_0\left(1+\frac{B}{A}\right)>E_0 .$$

The tail is flatter near the edge. Several $\sigma_a$ below $-\sigma_a^2/E_0$, however, $B/A$ vanishes and the original slope returns. The density there is multiplied by $e^{\sigma_a^2/2E_0^2}$. A Gaussian spread thus adds deep states without changing the deep exponential slope.

For $E_0=15$ meV and the empty-channel value $\sigma_a=11.6$ meV:

| $E$ (meV) | density / original | slope energy (meV) | band share |
|---:|---:|---:|---:|
| −15 | 1.21 | 19.3 | 22% |
| −30 | 1.34 | 15.4 | 3% |
| −60 | 1.35 | 15.0 | 0% |

The last column is $B/(A+B)$. It depends on shifting band states as much as localized ones, which overstates the effect on extended states. Leaving out the band part entirely gives density ratios of about 0.94 at −15 meV and 1.30 at −30 meV. The increase near the edge is therefore uncertain, while the deep factor of 1.35 does not depend on this assumption. With all mobile carriers in a sheet at 1 nm the deep factor is 1.09; with carriers spread through the film it is about 1.2. These factors are for states 1 nm above the dipoles. States higher in the film have a smaller spread, so the tail of the film as a whole changes less.

## When permittivity brings the disorder

Consider now an insulator in which fast polarization gives $\epsilon_\infty$ and slow polarization raises the total to $\epsilon_i$. Let the slow part be in classical equilibrium at $T_f$ and then freeze. Its potential $\psi$ at the electron's position has a variance fixed by its response to a test charge $Q$.

The coupling energy is $Q\psi$. To first order the Boltzmann weight changes by the factor $1-Q\psi/kT_f$, so $\langle\psi\rangle_Q=-Q\langle\psi^2\rangle/kT_f$. The same mean follows from electrostatics. Exchanging the two media in the matching conditions gives the reflected amplitude for a charge in the channel, and hence the reaction potential

$$\frac{Q}{8\pi\epsilon_0\epsilon_ss}\,\frac{\epsilon_s-\epsilon_i}{\epsilon_s+\epsilon_i}.$$

The slow contribution is this value minus the one with $\epsilon_\infty$. The difference of fractions is

$$\frac{\epsilon_s-\epsilon_i}{\epsilon_s+\epsilon_i}-\frac{\epsilon_s-\epsilon_\infty}{\epsilon_s+\epsilon_\infty}
=-\frac{2\epsilon_s(\epsilon_i-\epsilon_\infty)}{(\epsilon_i+\epsilon_s)(\epsilon_\infty+\epsilon_s)} .$$

Equating the two expressions for $\langle\psi\rangle_Q$ and multiplying $\langle\psi^2\rangle$ by $e^2$ gives

$$\boxed{\sigma_f^2=\frac{e^2kT_f}{4\pi\epsilon_0s}\,
\frac{\epsilon_i-\epsilon_\infty}{(\epsilon_i+\epsilon_s)(\epsilon_\infty+\epsilon_s)}}$$

At fixed $\epsilon_\infty$, $\epsilon_s$, $s$ and $T_f$ this rises with $\epsilon_i$, since $(\epsilon_i-\epsilon_\infty)/(\epsilon_i+\epsilon_s)$ increases towards 1. With $\epsilon_\infty=4$, $s=1$ nm and $T_f=300$ K, $\sigma_f$ is 18, 28, 38 and 44 meV for $\epsilon_i=6$, 10, 20 and 40. It saturates at 52 meV. These are point values for thick layers.

The two boxed results agree when the slow dipoles are dilute. In a weak field $\mathcal E$, expanding the Boltzmann factor gives a mean moment $p^2\mathcal E/(3kT_f)$ along the field, so $np^2=3\epsilon_0kT_f(\epsilon_i-\epsilon_\infty)$. Inserting this in the first result, with host permittivity $\epsilon_\infty$, gives

$$\sigma^2=\frac{e^2kT_f(\epsilon_i-\epsilon_\infty)}{4\pi\epsilon_0s(\epsilon_\infty+\epsilon_s)^2}.$$

This exceeds $\sigma_f^2$ by the factor $(\epsilon_i+\epsilon_s)/(\epsilon_\infty+\epsilon_s)$, which tends to 1 in the dilute limit. For $\epsilon_i=20$ it is $30/14=2.1$. Dense dipoles at equilibrium are correlated: arrangements with much bound charge cost electrostatic energy and are suppressed. That is why the variance saturates.

## Reading the model beside a real transistor

The permittivities, mass, tail energy and carrier density are rough values for hafnium oxide under amorphous indium gallium zinc oxide. The dipole density and length are chosen, not measured. The density corresponds to roughly two dipoles per hundred hafnium atoms, which is high for a good insulator. A density ten times lower reduces the empty-channel $\sigma_a$ to 3.7 meV and the deep factor to about 1.03. A dipole-free interlayer also reduces the spread: if it has the channel's permittivity and increases $s$ from 1 to 2 nm, the layered point value falls from 13.6 to 9.5 meV.

Much of hafnium oxide's permittivity comes from lattice vibrations, which are not frozen at 300 K. For $\epsilon_i=20$ the second formula gives 38 meV, but here it is a classical estimate of a moving potential, not a static contribution to the tail. It is larger than the 13.9 meV from the chosen frozen dipoles, so a static model cannot by itself predict a measured linewidth or mobility. Unpaired oxide charges, clustered defects and atomic structure within a nanometre of the interface are also outside the model.

The gate field has little effect on the assumed isotropy in this example. A sheet density of $10^{12}$ cm$^{-2}$ gives 0.09 MV/cm in the insulator and an alignment energy of 1.8 meV per dipole, against $kT=25.9$ meV. At ten times that field the two energies would be comparable, and dipoles still free to turn would acquire a preferred direction.
